**Scharfetter-Gummel and central fluxes for electron drift-diffusion**

The program tests the edge flux $J=(qD/h)[B(\Delta)n_{i+1}-B(-\Delta)n_i]$, where $B(x)=x/(e^x-1)$, $\Delta$ is the potential step in thermal voltages, $n$ the electron density, $D$ the diffusivity and $h$ the edge length. It asserts agreement with direct integration of the edge equation, and of the subtraction-free elimination with a dense matrix solution. In 200 random problems with generation and loss, the Scharfetter-Gummel densities stay positive for steps up to 40, while central differences give negative densities in all 200 for steps up to 8. For a model p-n junction at zero bias on a 20 nm mesh, the central scheme produces three negative nodes and a false current of 12.8 A/cm². The Scharfetter-Gummel current at the p contact vanishes to rounding. At 0.4 V forward bias, the program asserts that the Scharfetter-Gummel current obeys the derived mesh-error bound relative to quadrature. The output also sizes several neglected effects and shows that the ordinary Bernoulli flux fails to vanish at equilibrium for degenerate electrons.

## Program and output

```python
"""Scharfetter-Gummel (SG) flux for electron drift-diffusion, tested against
central differences.  On an edge of length h with potential step
s = (psi_right - psi_left)/V_T the claim is
    J = (q D/h) [B(s) n_right - B(-s) n_left],   B(x) = x/(exp(x)-1),
which is zero for Boltzmann densities and keeps all densities positive.
J: conventional electron current density, n: electron density, D = mu V_T,
phi = psi/V_T.  An edge flux is written a*n_right - b*n_left.
Lengths are in nm, densities in cm^-3, currents in A/cm^2.
"""
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def bernoulli(x):
    x = np.asarray(x, dtype=float)
    safe = np.where(x == 0, 1.0, x)
    return np.where(x == 0, 1.0, safe / np.expm1(safe))


def sg_weights(step):
    return bernoulli(step), bernoulli(-step)


def central_weights(step):
    return 1 - step / 2, 1 + step / 2


def eliminate(a, b, left, right, source=None, loss=None):
    """Solve flux balance; subtraction-free when a, b, source, loss >= 0."""
    m = len(a) - 1
    source = np.zeros(m) if source is None else source
    loss = np.zeros(m) if loss is None else loss
    pivot, rhs = np.zeros(m), np.zeros(m)
    excess = loss[0] + a[0]
    pivot[0] = b[1] + excess
    rhs[0] = source[0] + b[0] * left
    for k in range(1, m):
        excess = loss[k] + a[k] * excess / pivot[k - 1]
        rhs[k] = source[k] + b[k] * rhs[k - 1] / pivot[k - 1]
        pivot[k] = b[k + 1] + excess
    n = np.zeros(m + 2)
    n[0], n[-1] = left, right
    for k in range(m - 1, -1, -1):
        n[k + 1] = (rhs[k] + a[k + 1] * n[k + 2]) / pivot[k]
    return n


def dense_solution(a, b, left, right, source, loss):
    """Same balance equations, assembled as a matrix and solved by LAPACK."""
    matrix = (np.diag(b[1:] + a[:-1] + loss) - np.diag(a[1:-1], 1)
              - np.diag(b[1:-1], -1))
    rhs = source.copy()
    rhs[0] += b[0] * left
    rhs[-1] += a[-1] * right
    return np.linalg.solve(matrix, rhs)


# ---- Bernoulli function against high precision
mp.mp.dps = 40
for value in (-40.0, -3.0, -1e-10, 1e-10, 1e-3, 2.0, 40.0):
    reference = mp.mpf(value) / mp.expm1(mp.mpf(value))
    assert abs(float(bernoulli(value) / reference) - 1) < 1e-14
tiny = 1e-10
naive_error = abs(tiny / (np.exp(tiny) - 1) - float(bernoulli(tiny)))
assert naive_error > 1e-9

# ---- edge flux against integration of dn/ds = step*n + flux over the edge
for step in (-6.0, 0.0, 0.7, 6.0):
    a, b = sg_weights(step)
    n_left, n_right = 3.0, 0.5
    flux = a * n_right - b * n_left
    path = solve_ivp(lambda s, n: step * n + flux, (0, 1), [n_left],
                     method="DOP853", rtol=1e-12, atol=1e-13)
    assert abs(path.y[0, -1] - n_right) < 1e-7

# ---- central flux error for Boltzmann densities, and SG as extra diffusion
z = sp.symbols("z")
central_residue = sp.series((1 - z / 2) * sp.exp(z) - (1 + z / 2), z, 0, 4)
assert sp.simplify(central_residue.removeO() + z**3 / 12) == 0
for step in (-7.0, 0.3, 6.0):
    a, b = sg_weights(step)
    enlarged = step / 2 / np.tanh(step / 2)
    other = enlarged * (0.5 - 3.0) - step * (0.5 + 3.0) / 2
    assert abs(a * 0.5 - b * 3.0 - other) < 1e-12
step_demo = 6.0
diffusion_factor = step_demo / 2 / np.tanh(step_demo / 2)

# ---- uniform field: alternating central mode, two boundary choices
cells = 12
ratio = (1 + step_demo / 2) / (1 - step_demo / 2)
uniform_minimum = {}
for right in (10.0, 2.0):
    a, b = central_weights(np.full(cells, step_demo))
    numeric = eliminate(a, b, 1.0, right)
    index = np.arange(cells + 1)
    closed = 1 + (right - 1) * (ratio**index - 1) / (ratio**cells - 1)
    assert np.allclose(numeric, closed, rtol=1e-10, atol=1e-10)
    assert np.any(np.diff(numeric) < 0) and np.any(np.diff(numeric) > 0)
    uniform_minimum[right] = numeric.min()
    a, b = sg_weights(np.full(cells, step_demo))
    smooth = eliminate(a, b, 1.0, right)
    exact = 1 + (right - 1) * np.expm1(step_demo * index) / np.expm1(
        step_demo * cells)
    assert np.allclose(smooth, exact, rtol=1e-11)
assert uniform_minimum[10.0] < 0 < uniform_minimum[2.0]

# ---- random potentials, mobilities, generation and loss
rng = np.random.default_rng(7)
trials, central_failures = 200, 0
for _ in range(trials):
    mobility = rng.uniform(0.2, 2, 21)
    source, loss = rng.uniform(0, 1, 20), rng.uniform(0, 1, 20)
    unit_steps = rng.uniform(-1, 1, 21)
    a, b = [mobility * w for w in sg_weights(3 * unit_steps)]
    assert np.allclose(eliminate(a, b, 1.0, 2.0, source, loss)[1:-1],
                       dense_solution(a, b, 1.0, 2.0, source, loss),
                       rtol=1e-8)
    a, b = [mobility * w for w in sg_weights(40 * unit_steps)]
    assert eliminate(a, b, 1.0, 2.0, source, loss).min() > 0
    a, b = [mobility * w for w in central_weights(2 * unit_steps)]
    assert dense_solution(a, b, 1.0, 2.0, source, loss).min() > 0
    a, b = [mobility * w for w in central_weights(8 * unit_steps)]
    central_failures += dense_solution(a, b, 1.0, 2.0, source,
                                       loss).min() < -1e-6
assert central_failures > 0

# ---- junction with round parameters in the rough regime of a silicon diode
temperature, doping, n_intrinsic = 300.0, 1e17, 1e10
mobility_n, permittivity, half_length, bias = 700.0, 11.7, 200.0, 0.4
q = const.e
v_t = const.k * temperature / q
diffusivity = mobility_n * v_t
debye = np.sqrt(permittivity * const.epsilon_0 * v_t
                / (q * doping * 1e6)) * 1e9
built_in = 2 * np.log(doping / n_intrinsic)
minority = doping * np.exp(-built_in)
barrier_on = built_in - bias / v_t


def depletion_phi(x, barrier):
    inside = np.clip(debye * np.sqrt(barrier) - np.abs(x), 0, None)
    return np.sign(x) * (barrier / 2 - inside**2 / (2 * debye**2))


def mesh(h):
    return np.linspace(-half_length, half_length,
                       int(round(2 * half_length / h)) + 1)


def edge_currents(weights, phi, h):
    a, b = weights(np.diff(phi))
    n = eliminate(a, b, minority, doping)
    unit = q * diffusivity / (h * 1e-7)
    current = unit * (a * n[1:] - b * n[:-1])
    scale = unit * (np.abs(a * n[1:]) + np.abs(b * n[:-1]))
    assert np.all(np.abs(current - current[0])
                  <= 1e-9 * (scale + abs(current[0])))
    return n, current, scale


width_eq = debye * np.sqrt(built_in)
width_on = debye * np.sqrt(barrier_on)
peak_field = v_t * width_eq / debye**2 * 10          # V/nm to MV/cm
saturation_scale = q * diffusivity * minority / (
    (half_length - width_eq) * 1e-7)

# ---- equilibrium on a sequence of meshes
equilibrium = []
for h in (20, 10, 5, 2.5, 1.25, 0.625, 0.3125):
    x = mesh(h)
    phi = depletion_phi(x, built_in)
    n_sg, j_sg, scale = edge_currents(sg_weights, phi, h)
    boltzmann = doping * np.exp(phi - built_in / 2)
    assert np.allclose(n_sg, boltzmann, rtol=1e-9)
    assert np.all(np.abs(j_sg) <= 1e-11 * scale)
    assert abs(j_sg[0]) < 1e-7 * saturation_scale
    n_c, j_c, _ = edge_currents(central_weights, phi, h)
    largest = np.abs(np.diff(phi)).max()
    if largest <= 2:
        assert n_c.min() > 0
    equilibrium.append((h, largest, int(np.sum(n_c < 0)), j_c[0], j_sg[0]))
    if h == 20:
        table = (x, phi, n_sg, n_c)
        majority_rounding = np.abs(j_sg).max()
assert equilibrium[0][2] > 0 and equilibrium[1][2] > 0
assert 3.5 < equilibrium[-2][3] / equilibrium[-1][3] < 4.2

# ---- forward bias against quadrature with the smooth frozen potential
u_difference = (doping * np.exp(-barrier_on / 2)
                - minority * np.exp(barrier_on / 2))
breaks = [-half_length, -width_on, 0.0, width_on, half_length]


def resistance_integral(slowdown):
    return sum(quad(lambda y: np.exp(-depletion_phi(y, barrier_on))
                    * slowdown(y), lo, hi, epsabs=0, epsrel=1e-10)[0]
               for lo, hi in zip(breaks[:-1], breaks[1:]))


plain_integral = resistance_integral(lambda y: 1.0)
j_exact = q * diffusivity * u_difference / (plain_integral * 1e-7)
forward = []
for h in (20, 10, 5, 2.5, 1.25):
    x = mesh(h)
    phi = depletion_phi(x, barrier_on)
    j_sg = edge_currents(sg_weights, phi, h)[1][0]
    bound = h**2 / (8 * debye**2)
    assert abs(np.log(j_sg / j_exact)) <= bound
    forward.append((h, j_sg, abs(np.log(j_sg / j_exact)), bound))
    if h == 20:
        j_central_on = edge_currents(central_weights, phi, h)[1][0]
        interpolated = sum(quad(lambda y: np.exp(-np.interp(y, x, phi)),
                                lo, hi, epsabs=0, epsrel=1e-11)[0]
                           for lo, hi in zip(x[:-1], x[1:]))
        j_linear = q * diffusivity * u_difference / (interpolated * 1e-7)
        assert abs(j_sg / j_linear - 1) < 1e-8


# ---- self-consistent Gummel loop; mirror symmetry gives p(x) = n(-x)
def gummel(h):
    x = mesh(h)
    phi = depletion_phi(x, barrier_on)
    for iteration in range(1, 201):
        a, b = sg_weights(np.diff(phi))
        n = eliminate(a, b, minority, doping) / doping
        p = n[::-1]
        residual = (np.diff(phi, 2) / h**2
                    + (np.sign(x) + p - n)[1:-1] / debye**2)
        bands = np.full((3, len(x) - 2), 1 / h**2)
        bands[1] = -2 / h**2 - (n + p)[1:-1] / debye**2
        update = solve_banded((1, 1), bands, -residual)
        phi[1:-1] += update
        if np.abs(update).max() < 1e-9:
            break
    assert np.abs(update).max() < 1e-9
    n, current, _ = edge_currents(sg_weights, phi, h)
    return n, current[0], iteration


_, j_loop_coarse, _ = gummel(2.0)
n_loop, j_loop, loop_count = gummel(1.0)
assert n_loop.min() > 0 and abs(j_loop_coarse / j_loop - 1) < 0.01

# ---- rough estimates of neglected effects.  The gap is held fixed as T rises,
# and 10 meV is a high-side value for gap narrowing at this doping.  The
# local-field v_sat model counts the built-in field, which does not heat
# electrons at equilibrium, and omits the speed limit at the contact.
v_sat, lifetime, n_band, mass_ratio = 1e7, 1e-6, 2.8e19, 0.26
gap, narrowing, breakdown_field, heating = 1.12, 0.010, 0.5, 10.0


def velocity_slowdown(y):
    field = v_t * max(width_on - abs(y), 0) / debye**2 * 1e7   # V/cm
    return np.sqrt(1 + (mobility_n * field / v_sat)**2)


saturation_ratio = plain_integral / resistance_integral(velocity_slowdown)
p_loop = n_loop[::-1]
srh_rate = (n_loop * p_loop - n_intrinsic**2) / (
    lifetime * (n_loop + p_loop + 2 * n_intrinsic))
j_recombination = q * np.sum((srh_rate[1:] + srh_rate[:-1]) / 2) * 1e-7


def fermi_density(eta, derivative=False):
    def integrand(t):
        f = 1 / (1 + np.exp(t * t - eta))
        return t * t * f * ((1 - f) if derivative else 1)
    return 4 / np.sqrt(np.pi) * quad(integrand, 0, 12, epsabs=1e-13,
                                     epsrel=1e-11, limit=200)[0]


eta_contact = brentq(lambda e: fermi_density(e) - doping / n_band, -12, 0)
einstein_factor = fermi_density(eta_contact) / fermi_density(eta_contact, True)
a, b = sg_weights(1.0)
degenerate_flux = (a * fermi_density(5.0) / (b * fermi_density(4.0))) - 1
nondegenerate_flux = a * fermi_density(-14.0) / (b * fermi_density(-15.0)) - 1
assert abs(degenerate_flux) > 0.1 and abs(nondegenerate_flux) < 1e-5
mean_speed = np.sqrt(8 * const.k * temperature
                     / (np.pi * mass_ratio * const.m_e)) * 100
free_path = 3 * diffusivity / mean_speed * 1e7
hot = temperature + heating
heating_factor = (hot / temperature)**3 * np.exp(
    (gap - bias) * q / const.k * (1 / temperature - 1 / hot))
narrowing_factor = np.exp(narrowing / v_t)
assert peak_field < breakdown_field

# ---- output
print(f"B(1e-10): error of naive formula {naive_error:.1e}")
print(f"uniform field, step 6: B(6)={float(bernoulli(6)):.5f}, "
      f"B(-6)={float(bernoulli(-6)):.5f}")
print(f"  central ratio {ratio:.1f}, SG diffusion factor "
      f"{diffusion_factor:.4f}")
print(f"  central minimum, contacts 1 and 10: {uniform_minimum[10.0]:.3f}; "
      f"1 and 2: {uniform_minimum[2.0]:.3f}")
print(f"random tests, steps to 8: central negative in {central_failures} "
      f"of {trials}; SG, steps to 40: 0")
print(f"T {temperature:.0f} K, doping {doping:.0e} cm^-3, n_i "
      f"{n_intrinsic:.0e} cm^-3, eps_r {permittivity}")
print(f"mobility {mobility_n:.0f} cm2/Vs, length {2*half_length:.0f} nm, "
      f"forward bias {bias} V")
print(f"V_T {v_t:.6f} V, D {diffusivity:.3f} cm2/s, Debye length "
      f"{debye:.3f} nm")
print(f"built-in {built_in*v_t:.4f} V = {built_in:.3f} V_T, minority "
      f"density {minority:.1f} cm^-3")
print(f"half depletion width {width_eq:.2f} nm at 0 V, {width_on:.2f} nm "
      f"at bias")
print(f"peak field {peak_field:.4f} MV/cm, saturation current scale "
      f"{saturation_scale:.3e} A/cm2")
print("0 V, h=20 nm: x (nm), psi (V), n SG, n central (cm^-3)")
for xi, ph, ns, nc in zip(*table):
    if abs(xi) < 81:
        print(f"  {xi:5.0f} {ph*v_t:8.4f} {ns:11.3e} {nc:11.3e}")
print("0 V: h (nm), max step, negative nodes, J central, J SG at p contact "
      "(A/cm2)")
for h, largest, negative, jc, js in equilibrium:
    print(f"  {h:7.4f} {largest:7.3f} {negative:3d} {jc:11.3e} {js:10.1e}")
print(f"largest SG edge rounding current, h=20 nm: "
      f"{majority_rounding:.1e} A/cm2")
print(f"forward J by quadrature {j_exact:.5e} A/cm2")
print("forward: h (nm), J SG (A/cm2), |ln(J/J_quad)|, bound")
for h, js, error, bound in forward:
    print(f"  {h:5.2f} {js:.5e} {error:.5f} {bound:.5f}")
print(f"forward J central, h=20 nm: {j_central_on:.3e} A/cm2")
print(f"Gummel J: h=2 nm {j_loop_coarse:.5e}, h=1 nm {j_loop:.5e} A/cm2")
print(f"  mesh shift {100*(j_loop/j_loop_coarse-1):.3f} %, iterations "
      f"{loop_count}, J/frozen J {j_loop/j_exact:.4f}")
print(f"local-field v_sat {v_sat:.0e} cm/s: J ratio {saturation_ratio:.4f}")
print(f"rough lifetime {lifetime:.0e} s: recombination J "
      f"{j_recombination:.2e} A/cm2, {100*j_recombination/j_loop:.2f} % of J")
print(f"rough N_c {n_band:.1e} cm^-3: D/(mu V_T) {einstein_factor:.5f}")
print(f"Fermi-Dirac, eta 4 to 5: SG net/one-way flux {degenerate_flux:.3f}")
print(f"rough mass {mass_ratio} m_e: mean free path {free_path:.1f} nm")
print(f"fixed gap {gap} eV: J factor for +{heating:.0f} K "
      f"{heating_factor:.2f}")
print(f"high-side gap narrowing {1000*narrowing:.0f} meV: J factor "
      f"{narrowing_factor:.2f}")
print(f"peak field / rough breakdown field {breakdown_field} MV/cm: "
      f"{peak_field/breakdown_field:.2f}")
print("all assertions hold")
```

Printed output:

```
B(1e-10): error of naive formula 8.3e-08
uniform field, step 6: B(6)=0.01491, B(-6)=6.01491
  central ratio -2.0, SG diffusion factor 3.0149
  central minimum, contacts 1 and 10: -3.503; 1 and 2: 0.500
random tests, steps to 8: central negative in 200 of 200; SG, steps to 40: 0
T 300 K, doping 1e+17 cm^-3, n_i 1e+10 cm^-3, eps_r 11.7
mobility 700 cm2/Vs, length 400 nm, forward bias 0.4 V
V_T 0.025852 V, D 18.096 cm2/s, Debye length 12.929 nm
built-in 0.8334 V = 32.236 V_T, minority density 1000.0 cm^-3
half depletion width 73.41 nm at 0 V, 52.93 nm at bias
peak field 0.1135 MV/cm, saturation current scale 2.290e-10 A/cm2
0 V, h=20 nm: x (nm), psi (V), n SG, n central (cm^-3)
    -80  -0.4167   1.000e+03   5.290e+13
    -60  -0.4028   1.712e+03   1.038e+14
    -40  -0.3304   2.817e+04  -6.448e+14
    -20  -0.1961   5.073e+06   1.447e+15
      0   0.0000   1.000e+10  -2.486e+15
     20   0.1961   1.971e+13   4.263e+15
     40   0.3304   3.550e+15  -9.608e+15
     60   0.4028   5.842e+16   5.759e+16
     80   0.4167   1.000e+17   9.995e+16
0 V: h (nm), max step, negative nodes, J central, J SG at p contact (A/cm2)
  20.0000   7.586   3   1.278e+01    1.6e-25
  10.0000   4.092   4   5.288e-06    0.0e+00
   5.0000   2.121   1  -2.033e-10   -1.3e-24
   2.5000   1.079   0  -1.712e-10    0.0e+00
   1.2500   0.544   0  -6.929e-11    2.6e-24
   0.6250   0.273   0  -1.968e-11    0.0e+00
   0.3125   0.137   0  -5.081e-12    0.0e+00
largest SG edge rounding current, h=20 nm: 2.3e-11 A/cm2
forward J by quadrature 9.31328e-04 A/cm2
forward: h (nm), J SG (A/cm2), |ln(J/J_quad)|, bound
  20.00 9.50229e-04 0.02009 0.29912
  10.00 9.35595e-04 0.00457 0.07478
   5.00 9.32488e-04 0.00125 0.01870
   2.50 9.31611e-04 0.00030 0.00467
   1.25 9.31399e-04 0.00008 0.00117
forward J central, h=20 nm: 3.081e+01 A/cm2
Gummel J: h=2 nm 1.01169e-03, h=1 nm 1.01157e-03 A/cm2
  mesh shift -0.012 %, iterations 5, J/frozen J 1.0862
local-field v_sat 1e+07 cm/s: J ratio 0.9442
rough lifetime 1e-06 s: recombination J 2.16e-06 A/cm2, 0.21 % of J
rough N_c 2.8e+19 cm^-3: D/(mu V_T) 1.00126
Fermi-Dirac, eta 4 to 5: SG net/one-way flux -0.500
rough mass 0.26 m_e: mean free path 25.7 nm
fixed gap 1.12 eV: J factor for +10 K 2.71
high-side gap narrowing 10 meV: J factor 1.47
peak field / rough breakdown field 0.5 MV/cm: 0.23
all assertions hold
```
